# Deformation Potential of a Free-Electron Metal from Neutrality and Thomas-Fermi Screening: a program that tests the result

```python
# Result under test: a slow, long-wavelength ionic dilation Delta = div(u)
# in a free-electron metal gives electrons the screened potential energy
#     U = (2 E_F / 3) Delta,
# so compression (Delta < 0) lowers the band bottom.
# At finite wavevector q, Thomas-Fermi theory gives
#     D(q) = U / Delta = (2 E_F / 3) / (1 + q^2 / k_TF^2).
# E_F: Fermi energy; k_F: Fermi wavevector; k_TF: screening wavevector.
# Working units are eV and nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.special import expit

# Round inputs in the regime of an aluminium interconnect.
density_cm3 = 1.8e23
electrons_per_ion = 3
temperature = 370.0
sound_speed = 6.0e3            # m/s, rough
resistivity_uohm_cm = 3.5      # rough
core_radius = 0.06             # nm, rough
wavelength = 10.0
strain = 1.0e-3

density = density_cm3 * 1e-21
hbar2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
e_fermi = hbar2_2m * k_fermi**2
deformation = 2 * e_fermi / 3
dos = 3 * density / (2 * e_fermi)
coulomb = const.e / const.epsilon_0 * 1e9
poisson = coulomb * density
k_tf = np.sqrt(coulomb * dos)
v_exchange = -coulomb * k_fermi / (4 * np.pi**2)
q_wave = 2 * np.pi / wavelength


def tf_deformation(q):
    return deformation / (1 + q**2 / k_tf**2)


# Ion conservation: explicit displaced layers and a general small strain.
phase = 2 * np.pi * np.arange(1000) / 1000
layer_density_wave = 2 * np.mean(np.cos(phase + strain * np.sin(phase)))
assert abs(layer_density_wave + strain) < 1e-6
gradient = np.array([[0.7, 0.4, -0.2], [0.1, -0.3, 0.5], [0.6, 0.2, 0.9]])
small = 1e-5
density_change = 1 / np.linalg.det(np.eye(3) + small * gradient) - 1
assert abs(density_change / small + np.trace(gradient)) < 1e-4
shear = gradient - np.diag(np.diag(gradient))
shear_change = 1 / np.linalg.det(np.eye(3) + small * shear) - 1
assert abs(shear_change / small) < 1e-4

# Fermi energy by filling plane-wave states in a periodic unit cube.
# Tolerances cover the discreteness of the box levels.
integers = np.arange(-50, 51) ** 2
levels = (integers[:, None, None] + integers[None, :, None]
          + integers[None, None, :]).ravel()
levels.sort()
counts = np.array([120000, 600000])
filled_k2 = (2 * np.pi) ** 2 * levels[counts // 2 - 1]
assert np.allclose(filled_k2, (3 * np.pi**2 * counts) ** (2 / 3), rtol=4e-3)
exponent = np.log(filled_k2[1] / filled_k2[0]) / np.log(5)
assert abs(exponent - 2 / 3) < 3e-3


def solve_wave(length, exchange=0.0):
    """Solve the nonlinear local-density and Poisson equations.

    Returns total potential, electrostatic potential and electron density
    response, each per unit dilation amplitude.
    """
    points = 256
    wave = np.cos(2 * np.pi * np.arange(points) / points)
    identity = np.eye(points)
    laplacian = (np.roll(identity, 1, axis=0)
                 + np.roll(identity, -1, axis=0) - 2 * identity)
    laplacian /= (length / points) ** 2
    ions = 1 - strain * wave
    electrons = np.ones(points)
    for _ in range(12):
        local_energy = (e_fermi * electrons ** (2 / 3)
                        + exchange * electrons ** (1 / 3))
        slope = (2 * e_fermi / 3 * electrons ** (-1 / 3)
                 + exchange / 3 * electrons ** (-2 / 3))
        residual = -laplacian @ local_energy - poisson * (ions - electrons)
        jacobian = -laplacian * slope[None, :] + poisson * identity
        step = np.linalg.solve(jacobian, residual)
        electrons -= step
    assert np.max(np.abs(step)) < 1e-9
    total = e_fermi * (1 - electrons ** (2 / 3))
    electrostatic = (e_fermi + exchange - e_fermi * electrons ** (2 / 3)
                     - exchange * electrons ** (1 / 3))
    return tuple(2 * np.mean(f * wave) / strain
                 for f in (total, electrostatic, electrons))


d_long, _, _ = solve_wave(100.0)
d_example, _, electron_response = solve_wave(wavelength)
d_short, _, _ = solve_wave(1.0)
assert abs(d_long / deformation - 1) < 1e-4
assert abs(d_example / tf_deformation(q_wave) - 1) < 1e-4
assert abs(d_short / tf_deformation(2 * np.pi) - 1) < 1e-4
residual_charge = 1 + electron_response
assert abs(residual_charge / (q_wave**2 / (q_wave**2 + k_tf**2)) - 1) < 0.01
bare_potential = poisson * strain / q_wave**2
dielectric = 1 + k_tf**2 / q_wave**2
assert abs(bare_potential / dielectric / (d_example * strain) - 1) < 1e-4

# Local exchange changes the electrostatic part, not the total limit.
d_exchange, electrostatic_part, _ = solve_wave(wavelength, v_exchange)
electrostatic_limit = deformation - abs(v_exchange) / 3
assert abs(d_exchange / deformation - 1) < 2e-3
assert abs(electrostatic_part / electrostatic_limit - 1) < 2e-3


def quantum_response(q, potential, k_points=400):
    """Relative density wave in potential*cos(q*x), with k_F = E_F = 1."""
    cutoff = int(np.ceil(2 / q)) + 3
    waves = q * np.arange(-cutoff, cutoff + 1)
    crystal_k = q * ((np.arange(k_points) + 0.5) / k_points - 0.5)
    size = len(waves)
    hamiltonian = np.zeros((k_points, size, size))
    diagonal = np.arange(size)
    hamiltonian[:, diagonal, diagonal] = (crystal_k[:, None] + waves) ** 2
    hamiltonian[:, diagonal[:-1], diagonal[1:]] = potential / 2
    hamiltonian[:, diagonal[1:], diagonal[:-1]] = potential / 2
    energies, states = np.linalg.eigh(hamiltonian)
    transverse_filling = np.maximum(1 - energies, 0) / (2 * np.pi)
    overlap = np.sum(states[:, :-1, :] * states[:, 1:, :], axis=1)
    amplitude = 2 * np.sum(transverse_filling * overlap)
    amplitude *= q / k_points / (2 * np.pi)
    return amplitude * 3 * np.pi**2


def quantum_deformation(q):
    """Find the ion wave that sustains a chosen electron potential."""
    potential = 1e-3
    q_reduced = q / k_fermi
    electron_wave = quantum_response(q_reduced, potential)
    ion_wave = electron_wave - q**2 * potential * e_fermi / poisson
    return -potential * e_fermi / ion_wave


# Quantum density response approaches the Thomas-Fermi relation.
long_wave_response = quantum_response(0.1, 1e-3) / (-1.5e-3)
assert abs(long_wave_response - 1) < 3e-3
q_debye = (6 * np.pi**2 * density / electrons_per_ion) ** (1 / 3)
half_ratio = q_debye / (2 * k_fermi)
lindhard = 0.5 + (1 - half_ratio**2) / (4 * half_ratio) * np.log(
    (1 + half_ratio) / (1 - half_ratio))
d_quantum_debye = quantum_deformation(q_debye)
d_lindhard = deformation / (lindhard + q_debye**2 / k_tf**2)
assert abs(d_quantum_debye / d_lindhard - 1) < 2e-3
q_test = 0.1 * k_fermi
assert abs(quantum_deformation(q_test) / tf_deformation(q_test) - 1) < 3e-3

# Empty-core form factor from its radial transform with weak damping.
damping = 0.002 * q_debye
radius = core_radius + np.arange(150001) * 0.05 / q_debye
integrand = q_debye * np.sin(q_debye * radius) * np.exp(-damping * radius)
core_numeric = np.trapezoid(integrand, radius) if hasattr(
    np, "trapezoid") else np.trapz(integrand, radius)
core_factor = np.cos(q_debye * core_radius)
assert abs(core_numeric - core_factor) < 3e-3

# Thermal correction from the Fermi distribution, with mu = 1.
thermal_energy = const.k * temperature / const.e
reduced_t = thermal_energy / e_fermi
speed = np.linspace(0, 1.5, 200001)
occupation = expit((1 - speed**2) / reduced_t)
grid_step = speed[1] - speed[0]
number = np.sum(2 * speed**2 * occupation) * grid_step
derivative = np.sum(2 * speed**2 * occupation * (1 - occupation))
derivative *= grid_step / reduced_t
thermal_fermi = (1.5 * number) ** (2 / 3)
thermal_change = number / derivative / (2 * thermal_fermi / 3) - 1
assert abs(thermal_change / (np.pi**2 * reduced_t**2 / 12) - 1) < 0.01

# Finite sound speed: angular average of the collisionless response.
v_fermi = const.hbar * k_fermi * 1e9 / const.m_e
speed_ratio = sound_speed / v_fermi
angle_points = 2000000
cosine = -1 + 2 * (np.arange(angle_points) + 0.5) / angle_points
dynamic = np.mean(cosine / (cosine - speed_ratio * (1 + 1j / 30)))
dynamic_change = abs(dynamic - 1)
assert abs(dynamic_change / (np.pi * speed_ratio / 2) - 1) < 0.03

mean_free_path = (const.m_e * v_fermi / (
    density_cm3 * 1e6 * const.e**2 * resistivity_uohm_cm * 1e-8) * 1e9)
debye_energy = const.hbar * sound_speed * q_debye * 1e9 / const.e

print(f"Electron density: {density_cm3:.2e} cm^-3")
print(f"Electrons per ion: {electrons_per_ion}")
print(f"Temperature: {temperature:.0f} K")
print(f"Rough sound speed: {sound_speed:.0f} m/s")
print(f"Rough resistivity: {resistivity_uohm_cm:.1f} microohm cm")
print(f"Rough ion-core radius: {core_radius:.3f} nm")
print(f"Wave wavelength: {wavelength:.1f} nm")
print(f"Dilation amplitude: {strain:.4f}")
print(f"Ion displacement amplitude: {strain / q_wave:.6f} nm")
print(f"Fermi wavevector: {k_fermi:.3f} nm^-1")
print(f"Fermi energy: {e_fermi:.4f} eV")
print(f"Density of states, both spins: {dos:.3f} eV^-1 nm^-3")
print(f"Thomas-Fermi wavevector: {k_tf:.3f} nm^-1")
print(f"Thomas-Fermi screening length: {1 / k_tf:.5f} nm")
print(f"Long-wave deformation potential: {deformation:.4f} eV")
print(f"Same deformation potential: {deformation * const.e:.4e} J")
print(f"Fermi-energy exponent from state count: {exponent:.5f}")
print(f"Wave wavevector: {q_wave:.5f} nm^-1")
print(f"Bare potential amplitude: {bare_potential:.4f} eV")
print(f"Static dielectric factor: {dielectric:.2f}")
print(f"Screened potential amplitude: {d_example * strain:.6f} eV")
print(f"First-order compression-crest potential: {-d_example * strain:.6f} eV")
print(f"Uncompensated ionic-charge fraction: {residual_charge:.4e}")
print(f"Grid deformation potential at 100 nm: {d_long:.4f} eV")
print(f"Grid deformation potential at 10 nm: {d_example:.4f} eV")
print(f"Grid deformation potential at 1 nm: {d_short:.4f} eV")
print(f"Quantum/TF density response at q=0.1 kF: {long_wave_response:.5f}")
print(f"Exchange potential: {v_exchange:.4f} eV")
print(f"Total potential per dilation with exchange: {d_exchange:.4f} eV")
print(f"Electrostatic part with exchange: {electrostatic_part:.4f} eV")
print(f"Debye wavevector: {q_debye:.3f} nm^-1")
print(f"Thermal energy: {thermal_energy:.5f} eV")
print(f"Sound energy at Debye wavevector: {debye_energy:.5f} eV")
print(f"TF value at Debye wavevector: {tf_deformation(q_debye):.4f} eV")
print(f"Quantum value at Debye wavevector: {d_quantum_debye:.4f} eV")
print(f"Ion-core factor at Debye wavevector: {core_factor:.4f}")
print(f"Quantum value with ion core: {d_quantum_debye * core_factor:.4f} eV")
print(f"Relative thermal correction: {thermal_change:.3e}")
print(f"Fermi velocity: {v_fermi:.4e} m/s")
print(f"Sound speed / Fermi velocity: {speed_ratio:.5f}")
print(f"Dynamic response change (mostly phase): {dynamic_change:.5f}")
print(f"Rough electron mean free path: {mean_free_path:.2f} nm")
print(f"Wavevector times mean free path: {q_wave * mean_free_path:.2f}")
print("checks complete")
```

It prints:

```
Electron density: 1.80e+23 cm^-3
Electrons per ion: 3
Temperature: 370 K
Rough sound speed: 6000 m/s
Rough resistivity: 3.5 microohm cm
Rough ion-core radius: 0.060 nm
Wave wavelength: 10.0 nm
Dilation amplitude: 0.0010
Ion displacement amplitude: 0.001592 nm
Fermi wavevector: 17.468 nm^-1
Fermi energy: 11.6248 eV
Density of states, both spins: 23.226 eV^-1 nm^-3
Thomas-Fermi wavevector: 20.501 nm^-1
Thomas-Fermi screening length: 0.04878 nm
Long-wave deformation potential: 7.7499 eV
Same deformation potential: 1.2417e-18 J
Fermi-energy exponent from state count: 0.66766
Wave wavevector: 0.62832 nm^-1
Bare potential amplitude: 8.2504 eV
Static dielectric factor: 1065.59
Screened potential amplitude: 0.007743 eV
First-order compression-crest potential: -0.007743 eV
Uncompensated ionic-charge fraction: 9.3840e-04
Grid deformation potential at 100 nm: 7.7498 eV
Grid deformation potential at 10 nm: 7.7426 eV
Grid deformation potential at 1 nm: 7.0844 eV
Quantum/TF density response at q=0.1 kF: 0.99917
Exchange potential: -8.0063 eV
Total potential per dilation with exchange: 7.7451 eV
Electrostatic part with exchange: 5.0780 eV
Debye wavevector: 15.259 nm^-1
Thermal energy: 0.03188 eV
Sound energy at Debye wavevector: 0.06026 eV
TF value at Debye wavevector: 4.9870 eV
Quantum value at Debye wavevector: 5.2090 eV
Ion-core factor at Debye wavevector: 0.6093
Quantum value with ion core: 3.1741 eV
Relative thermal correction: 6.187e-06
Fermi velocity: 2.0222e+06 m/s
Sound speed / Fermi velocity: 0.00297
Dynamic response change (mostly phase): 0.00466
Rough electron mean free path: 11.39 nm
Wavevector times mean free path: 7.16
checks complete
```
